# Free-molecular heat flow between coaxial cylinders with diffuse reflection: test program

```python
"""Free-molecular heat flow between coaxial cylinders, diffuse reflection.

Result under test:  Q = a*A1*J*2k*(T1-T2),
                    1/a = 1/a1 + (A1/A2)*(1/a2 - 1)
1 = inner wall, 2 = outer wall; A = area, T = wall temperature,
a1, a2 = energy accommodation coefficients, J = molecules striking
unit wall area per second, k = Boltzmann constant.
The Monte Carlo follows molecules from wall to wall. At each impact a
molecule takes a fresh thermal energy with probability a1 or a2, and
otherwise keeps its energy. Energies are stored as E/k in kelvin.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded


def effective_coefficient(a1, a2, area_ratio):
    return 1.0 / (1.0 / a1 + area_ratio * (1.0 / a2 - 1.0))


def follow_molecules(r1, r2, a1, a2, T1, T2, seed, specular=False,
                     offset=0.0, molecules=20000, flights=300, burn=60):
    """Return a, its standard error, inner/outer hit ratio, and the mean
    leaving energies of walls 1 and 2 divided by 2k."""
    rng = np.random.default_rng(seed)

    def cosine_law(nx, ny):
        # Tangential direction components fill the unit disk uniformly.
        radius2 = rng.random(nx.size)
        angle = 2 * np.pi * rng.random(nx.size)
        tangent = np.sqrt(radius2) * np.cos(angle)
        normal = np.sqrt(1.0 - radius2)
        length = np.hypot(tangent, normal)
        tangent, normal = tangent / length, normal / length
        return normal * nx - tangent * ny, normal * ny + tangent * nx

    start = 2 * np.pi * rng.random(molecules)
    x, y = r2 * np.cos(start), r2 * np.sin(start)
    ux, uy = cosine_law(-np.cos(start), -np.sin(start))
    energy = T2 * rng.standard_gamma(2.0, molecules)
    on_inner = np.zeros(molecules, dtype=bool)
    heat = np.zeros(molecules)
    inner_hits = np.zeros(molecules)
    outer_hits = 0
    leaving_sum = np.zeros(2)
    landing_error = 0.0

    for flight in range(flights):
        # Distance to the inner circle, centred at (offset, 0).
        xi = x - offset
        b = xi * ux + y * uy
        disc = b * b - (xi * xi + y * y - r1 * r1)
        hit = (~on_inner) & (b < 0) & (disc > 0)
        to_inner = -b - np.sqrt(np.maximum(disc, 0.0))
        # Distance to the outer circle, centred at the origin.
        c = x * ux + y * uy
        root = np.maximum(c * c - (x * x + y * y - r2 * r2), 0.0)
        to_outer = -c + np.sqrt(root)
        step = np.where(hit, to_inner, to_outer)
        x = x + step * ux
        y = y + step * uy
        # Unit normals into the gas. Dividing by the actual distance, not
        # the nominal radius, stops rounding errors from growing.
        from_axis_x = np.where(hit, x - offset, x)
        distance = np.hypot(from_axis_x, y)
        wall_radius = np.where(hit, r1, r2)
        landing_error = max(landing_error,
                            np.max(np.abs(distance - wall_radius)))
        sign = np.where(hit, 1.0, -1.0)
        nx = sign * from_axis_x / distance
        ny = sign * y / distance

        accommodated = rng.random(molecules) < np.where(hit, a1, a2)
        # Energy of a thermal effusive molecule: density E*exp(-E/kT).
        fresh = np.where(hit, T1, T2) * rng.standard_gamma(2.0, molecules)
        new_energy = np.where(accommodated, fresh, energy)
        dx, dy = cosine_law(nx, ny)
        if specular:
            along = ux * nx + uy * ny
            ux = np.where(accommodated, dx, ux - 2 * along * nx)
            uy = np.where(accommodated, dy, uy - 2 * along * ny)
        else:
            ux, uy = dx, dy

        if flight >= burn:
            heat += np.where(hit, new_energy - energy, 0.0)
            inner_hits += hit
            outer_hits += np.count_nonzero(~hit)
            leaving_sum[0] += new_energy[hit].sum()
            leaving_sum[1] += new_energy[~hit].sum()
        energy = new_energy
        on_inner = hit

    assert landing_error < 1e-10 * r2          # every flight ends on a wall
    scale = 2.0 * (T1 - T2)
    total = inner_hits.sum()
    a = heat.sum() / (scale * total)
    residual = heat - a * scale * inner_hits
    error = np.sqrt(np.sum(residual**2)) / (abs(scale) * total)
    theta1 = leaving_sum[0] / (2 * total)
    theta2 = leaving_sum[1] / (2 * outer_hits)
    return a, error, total / outer_hits, theta1, theta2


# ---- Example inputs (material properties are rough typical values) ----
k = const.k
mass = (const.physical_constants["alpha particle mass"][0]
        + 2 * const.m_e)                       # helium atom
r1, r2, wire_length = 5e-6, 20e-6, 50e-3       # m
a1, a2 = 0.4, 0.4
T1, T2, T_gauge = 350.0, 300.0, 300.0          # K
p_torr = 0.1
pressure = p_torr * const.torr
he_diameter = 0.22e-9                         # m, hard-sphere, rough
ta_conductivity = 57.0                        # W/(m K), rough
ta_emissivity = 0.1                           # rough
ta_density = 16.7e3                           # kg/m3, rough
hot_tension = 100e6                           # Pa, chosen

# ---- Maxwellian flux and mean energy of crossing molecules ----
J = pressure / np.sqrt(2 * np.pi * mass * k * T_gauge)
speed = np.sqrt(2 * k * T_gauge / mass)
density = pressure / (k * T_gauge)


def gauss(w):
    return np.exp(-w * w) / np.sqrt(np.pi)


flux_w = quad(lambda w: w * gauss(w), 0, np.inf)[0]
cube_w = quad(lambda w: w**3 * gauss(w), 0, np.inf)[0]
square_w = quad(lambda w: w * w * gauss(w), -np.inf, np.inf)[0]
J_quad = density * speed * flux_w
mean_energy_kT = cube_w / flux_w + 2 * square_w
assert abs(J_quad / J - 1) < 1e-8
assert abs(mean_energy_kT - 2) < 1e-8

# ---- Symbolic elimination of the leaving energies ----
s1, s2, f, t1, t2, q1, q2 = sp.symbols("s1 s2 f t1 t2 q1 q2")
solution = sp.solve([
    q1 - (1 - s1) * q2 - s1 * t1,
    q2 - (1 - s2) * (f * q1 + (1 - f) * q2) - s2 * t2], [q1, q2], dict=True)[0]
symbolic_a = (solution[q1] - solution[q2]) / (t1 - t2)
claimed_a = 1 / (1 / s1 + f * (1 / s2 - 1))
assert sp.simplify(symbolic_a - claimed_a) == 0

# ---- Monte Carlo, with a large temperature difference ----
hot, cold = 900.0, 300.0
cases = [(r1 / r2, a1, a2), (0.5, 0.9, 0.3), (0.8, 0.5, 0.7)]
print("Monte Carlo walls: %.0f K and %.0f K" % (hot, cold))
for number, (ratio, c1, c2) in enumerate(cases):
    mc, err, hits, th1, th2 = follow_molecules(
        ratio, 1.0, c1, c2, hot, cold, seed=11 + number)
    formula = effective_coefficient(c1, c2, ratio)
    drop = formula * (hot - cold)
    th2_formula = cold + ratio * (1 / c2 - 1) * drop
    th1_formula = th2_formula + drop
    print("diffuse A1/A2=%.2f a1=%.1f a2=%.1f: a formula %.4f, MC %.4f +- %.4f"
          % (ratio, c1, c2, formula, mc, err))
    print("  inner/outer hits %.4f; leaving labels MC %.1f, %.1f K"
          % (hits, th1, th2))
    print("  leaving labels from formula %.1f, %.1f K"
          % (th1_formula, th2_formula))
    assert err < 0.003
    assert abs(mc - formula) < 4.5 * err       # statistical error
    assert abs(hits - ratio) < 0.003           # statistical error
    assert abs(th1 - th1_formula) < 4.0        # statistical error, K
    assert abs(th2 - th2_formula) < 4.0

mc_spec, err_spec, _, _, _ = follow_molecules(
    r1 / r2, 1.0, a1, a2, hot, cold, seed=31, specular=True)
a_specular = 1 / (1 / a1 + 1 / a2 - 1)
assert err_spec < 0.003
assert abs(mc_spec - a_specular) < 4.5 * err_spec
a_eff = effective_coefficient(a1, a2, r1 / r2)
assert abs(mc_spec - a_eff) > 10 * err_spec    # the two laws differ
print("specular remainder: a formula %.4f, MC %.4f +- %.4f"
      % (a_specular, mc_spec, err_spec))

# ---- Worked example ----
drop = a_eff * (T1 - T2)
theta2 = T2 + (r1 / r2) * (1 / a2 - 1) * drop
theta1 = theta2 + drop
heat_flux = a_eff * J * 2 * k * (T1 - T2)
power_per_length = 2 * np.pi * r1 * heat_flux
print("wire radius %.1f um, bore radius %.1f um, length %.0f mm"
      % (r1 * 1e6, r2 * 1e6, wire_length * 1e3))
print("a1 = %.2f, a2 = %.2f, A1/A2 = %.3f" % (a1, a2, r1 / r2))
print("T1 = %.0f K, T2 = %.0f K, gauge %.0f K" % (T1, T2, T_gauge))
print("pressure %.2f Torr = %.3f Pa" % (p_torr, pressure))
print("helium atom mass %.4e kg" % mass)
print("wall flux J = %.4e 1/(m2 s)" % J)
print("mean crossing energy / kT (quadrature) = %.6f" % mean_energy_kT)
print("2kJ = %.3f W/(m2 K)" % (2 * k * J))
print("1/a = %.4f, a = %.4f" % (1 / a_eff, a_eff))
print("leaving labels: inner %.2f K, outer %.2f K, difference %.2f K"
      % (theta1, theta2, drop))
print("heat flux at wire %.2f W/m2" % heat_flux)
print("power per length %.3f uW/mm = %.5f W/m"
      % (power_per_length * 1e3, power_per_length))
print("power per length, specular remainder %.3f uW/mm"
      % (power_per_length * 1e3 * a_specular / a_eff))
for bore in (6e-6, 10e-6, 20e-6, 100e-6, 500e-6):
    print("bore radius %.0f um: a = %.4f"
          % (bore * 1e6, effective_coefficient(a1, a2, r1 / bore)))

# ---- Sizes of neglected effects ----
free_path = k * T2 / (np.sqrt(2) * np.pi * he_diameter**2 * pressure)
longest_chord = 2 * np.sqrt(r2**2 - r1**2)
print("helium diameter (rough) %.2f nm, mean free path %.2f mm"
      % (he_diameter * 1e9, free_path * 1e3))
print("gap/free path %.4f, longest cross-section chord/free path %.4f"
      % ((r2 - r1) / free_path, longest_chord / free_path))
assert longest_chord / free_path < 0.1

radiation = ta_emissivity * const.sigma * (T1**4 - T2**4)
thermal_wavelength = const.hbar * const.c / (k * T2)
print("emissivity (rough) %.2f: radiation %.1f W/m2, %.1f %% of gas heat"
      % (ta_emissivity, radiation, 100 * radiation / heat_flux))
print("hbar c/(k T2) = %.2f um" % (thermal_wavelength * 1e6))

# Uniformly heated wire with both ends held at T2.
loss_coefficient = (heat_flux + radiation) / (T1 - T2)
decay = np.sqrt(ta_conductivity * r1 / (2 * loss_coefficient))
half = wire_length / (2 * decay)
end_share = np.tanh(half) / half
centre_deficit = 1 / np.cosh(half)
nodes = 4001
z = np.linspace(0, wire_length, nodes)
dz = z[1] - z[0]
bands = np.zeros((3, nodes - 2))
bands[0, 1:] = -(decay / dz)**2
bands[1, :] = 1 + 2 * (decay / dz)**2
bands[2, :-1] = -(decay / dz)**2
profile = np.zeros(nodes)                     # rise / rise of endless wire
profile[1:-1] = solve_banded((1, 1), bands, np.ones(nodes - 2))
end_share_fd = 1 - trapezoid(profile, z) / wire_length
assert abs(end_share_fd - end_share) < 1e-5
assert abs(1 - profile[nodes // 2] - centre_deficit) < 1e-5
print("Ta conductivity (rough) %.0f W/(m K), thermal decay length %.2f mm"
      % (ta_conductivity, decay * 1e3))
print("heating lost through wire ends %.1f %%" % (100 * end_share))
print("centre temperature-rise deficit %.2f %%" % (100 * centre_deficit))

sag = ta_density * const.g * wire_length**2 / (8 * hot_tension)
print("Ta density (rough) %.0f kg/m3, hot tension %.0f MPa: sag %.2f um"
      % (ta_density, hot_tension / 1e6, sag * 1e6))
test_offset = 5e-6
mc_off, err_off, _, _, _ = follow_molecules(
    r1 / r2, 1.0, a1, a2, hot, cold, seed=41, offset=test_offset / r2)
assert sag < test_offset / 5
assert abs(mc_off / a_eff - 1) < 0.03
print("wire off centre by %.1f um: MC a = %.4f +- %.4f"
      % (test_offset * 1e6, mc_off, err_off))
print("all tests passed")
```

It prints:

```
Monte Carlo walls: 900 K and 300 K
diffuse A1/A2=0.25 a1=0.4 a2=0.4: a formula 0.3478, MC 0.3474 +- 0.0008
  inner/outer hits 0.2502; leaving labels MC 586.4, 377.9 K
  leaving labels from formula 587.0, 378.3 K
diffuse A1/A2=0.50 a1=0.9 a2=0.3: a formula 0.4390, MC 0.4393 +- 0.0007
  inner/outer hits 0.4999; leaving labels MC 871.2, 608.1 K
  leaving labels from formula 870.7, 607.3 K
diffuse A1/A2=0.80 a1=0.5 a2=0.7: a formula 0.4268, MC 0.4270 +- 0.0006
  inner/outer hits 0.8000; leaving labels MC 644.2, 388.0 K
  leaving labels from formula 643.9, 387.8 K
specular remainder: a formula 0.2500, MC 0.2493 +- 0.0007
wire radius 5.0 um, bore radius 20.0 um, length 50 mm
a1 = 0.40, a2 = 0.40, A1/A2 = 0.250
T1 = 350 K, T2 = 300 K, gauge 300 K
pressure 0.10 Torr = 13.332 Pa
helium atom mass 6.6465e-27 kg
wall flux J = 1.0137e+24 1/(m2 s)
mean crossing energy / kT (quadrature) = 2.000000
2kJ = 27.992 W/(m2 K)
1/a = 2.8750, a = 0.3478
leaving labels: inner 323.91 K, outer 306.52 K, difference 17.39 K
heat flux at wire 486.81 W/m2
power per length 15.294 uW/mm = 0.01529 W/m
power per length, specular remainder 10.992 uW/mm
bore radius 6 um: a = 0.2667
bore radius 10 um: a = 0.3077
bore radius 20 um: a = 0.3478
bore radius 100 um: a = 0.3883
bore radius 500 um: a = 0.3976
helium diameter (rough) 0.22 nm, mean free path 1.44 mm
gap/free path 0.0104, longest cross-section chord/free path 0.0268
emissivity (rough) 0.10: radiation 39.2 W/m2, 8.0 % of gas heat
hbar c/(k T2) = 7.63 um
Ta conductivity (rough) 57 W/(m K), thermal decay length 3.68 mm
heating lost through wire ends 14.7 %
centre temperature-rise deficit 0.22 %
Ta density (rough) 16700 kg/m3, hot tension 100 MPa: sag 0.51 um
wire off centre by 5.0 um: MC a = 0.3475 +- 0.0008
all tests passed
```
